\section*{Damping and switching threshold of two rigidly coupled ferromagnetic layers}

\section*{Problem}

The free layer of a perpendicular magnetic tunnel junction has moment $\mu_1$ and Gilbert damping $\alpha_1=0.005$. A second ferromagnetic layer with moment $\mu_2=\mu_1/2$ and damping $\alpha_2=0.03$ is joined to it. Strong exchange holds the two moments parallel, and both layers have the same $g$ factor.

\begin{enumerate}
\item Derive the damping parameter $\alpha$ of the joined layers.
\item Derive the current $I_c$ above which spin-transfer torque reverses them at zero temperature.
\item By what factor does the threshold rise when the second layer is added? Compare at equal energy barrier, then at equal anisotropy field.
\item How strong must the exchange be for the answer to hold?
\item Evaluate the result for a junction of 30 nm diameter, and estimate the main effects left out.
\end{enumerate}

\section*{Solution}

\subsection*{Equations of the separate layers}

SI units are used. Each layer is uniformly magnetized along a unit vector $\mathbf m_i$. The easy axis and the polarization of the current lie along $\hat{\mathbf z}$. The energy is
\begin{equation}
E=-J\,\mathbf m_1\cdot\mathbf m_2-\tfrac12\sum_i\mu_iB_i m_{iz}^2 ,\qquad J>0,
\end{equation}
where $B_i$ is the net anisotropy field, with the layer's own demagnetization included. The dipolar coupling between the layers is left out here and estimated in part 5. The field on layer $i$ is $\mathbf B_i^{\rm tot}=-\mu_i^{-1}\partial E/\partial\mathbf m_i$, that is, $B_im_{iz}\hat{\mathbf z}+(J/\mu_i)\mathbf m_j$ with $j\neq i$.

Let $\gamma=g\mu_B/\hbar>0$, and let $S_i=\mu_i/\gamma$ be the magnitude of the spin angular momentum. The Landau--Lifshitz--Gilbert equation, multiplied by $S_i$, balances torques:
\begin{equation}
S_i\dot{\mathbf m}_i=-\mu_i\mathbf m_i\times\mathbf B_i^{\rm tot}
+\alpha_iS_i\,\mathbf m_i\times\dot{\mathbf m}_i
+a_i\,\mathbf m_i\times(\mathbf m_i\times\hat{\mathbf z}).
\label{layer}
\end{equation}
The current acts on layer 1, next to the tunnel barrier, so $a_1=a$ and $a_2=0$. A current $I$ carries $I/e$ electrons per second, each with spin $\hbar/2$. With torque efficiency $\eta$, taken as constant,
\begin{equation}
a=\frac{\hbar\eta I}{2e}.
\end{equation}
Since $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=m_z\mathbf m-\hat{\mathbf z}$, a small transverse part of $\mathbf m$ near $+\hat{\mathbf z}$ is amplified when $a>0$. Positive current therefore drives the moment away from $+\hat{\mathbf z}$.

\subsection*{1. The joined damping}

The exchange torques in the two equations are $-J\mathbf m_1\times\mathbf m_2$ and $-J\mathbf m_2\times\mathbf m_1=+J\mathbf m_1\times\mathbf m_2$. They cancel in the sum. The sum must be taken before setting $\mathbf m_1=\mathbf m_2$, because a very large $J$ times a very small angle is a finite torque in each separate equation.

Now set $\mathbf m_1=\mathbf m_2=\mathbf m$, and define $\mu=\mu_1+\mu_2$, $S=S_1+S_2$ and $\mu B_k=\mu_1B_1+\mu_2B_2$. The sum becomes
\begin{equation}
S\dot{\mathbf m}=-\mu B_km_z\,\mathbf m\times\hat{\mathbf z}
+(\alpha_1S_1+\alpha_2S_2)\,\mathbf m\times\dot{\mathbf m}
+a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}).
\end{equation}
This is the equation of one macrospin whose damping coefficient is $\alpha S$. Hence
\begin{equation}
\alpha=\frac{\alpha_1S_1+\alpha_2S_2}{S_1+S_2}
=\frac{\alpha_1\mu_1+\alpha_2\mu_2}{\mu_1+\mu_2}.
\label{alpha}
\end{equation}
The first form is weighted by angular momentum. The second follows because equal $g$ factors give the same $\gamma$ in each $S_i=\mu_i/\gamma$. With unequal $g$ factors the weights are $\mu_i/g_i$.

The energy loss shows why these are the weights. Without current, equation (\ref{layer}) reads $S_i\dot{\mathbf m}_i=-\mathbf m_i\times\mathbf X_i$, with $\mathbf X_i=\mu_i\mathbf B_i^{\rm tot}-\alpha_iS_i\dot{\mathbf m}_i$. Its scalar product with $\mathbf X_i$ vanishes on the right, so $\mu_i\mathbf B_i^{\rm tot}\cdot\dot{\mathbf m}_i=\alpha_iS_i|\dot{\mathbf m}_i|^2$. Therefore
\begin{equation}
\dot E=-\sum_i\mu_i\mathbf B_i^{\rm tot}\cdot\dot{\mathbf m}_i
=-\sum_i\alpha_iS_i|\dot{\mathbf m}_i|^2 .
\end{equation}
Layers that move together have equal $|\dot{\mathbf m}_i|$, and their losses add in proportion to $\alpha_iS_i$.

For the given layers,
\begin{equation}
\alpha=\frac{0.005+0.5\times0.03}{1+0.5}=\frac{0.020}{1.5}=0.0133 .
\end{equation}
The second layer has a third of the moment but supplies three quarters of the damping.

\subsection*{2. The threshold current}

Near $+\hat{\mathbf z}$ put $m_z\simeq1$ and $u=m_x+im_y$. To first order, $\mathbf m\times\hat{\mathbf z}=(m_y,-m_x,0)$, so the anisotropy torque contributes $\gamma B_k(-m_y+im_x)=i\gamma B_ku$ to $\dot u$. Likewise $\mathbf m\times\dot{\mathbf m}\simeq(-\dot m_y,\dot m_x,0)$, which corresponds to $i\dot u$. Thus
\begin{equation}
(1-i\alpha)\dot u=\left(i\gamma B_k+\frac aS\right)u .
\end{equation}
Multiplying by $(1+i\alpha)/(1+\alpha^2)$ and taking the real part of $\dot u/u$ gives the growth rate
\begin{equation}
\Gamma=\frac{a/S-\alpha\gamma B_k}{1+\alpha^2}.
\end{equation}
The upright state becomes unstable at $a_c=\alpha\gamma B_kS=\alpha\mu B_k$.

Coherent rotation from $m_z=1$ to $m_z=0$ costs the barrier $E_b=\mu B_k/2$. Since $I_c=2ea_c/(\hbar\eta)$,
\begin{equation}
I_c=\frac{2e}{\hbar\eta}\,\alpha\mu B_k=\frac{4e}{\hbar\eta}\,\alpha E_b .
\label{ic}
\end{equation}

It remains to show that the instability ends in reversal. Write the macrospin equation as $\dot{\mathbf m}=\mathbf G+\alpha\mathbf m\times\dot{\mathbf m}$. Taking $\mathbf m\times$ of both sides, and using $\mathbf m\cdot\dot{\mathbf m}=0$, gives $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf G-\alpha\dot{\mathbf m}$. Substitution yields
\begin{equation}
(1+\alpha^2)\dot{\mathbf m}=\mathbf G+\alpha\,\mathbf m\times\mathbf G .
\end{equation}
Let $m_z=\cos\theta$. The $z$ component of $\mathbf m\times(\mathbf m\times\hat{\mathbf z})$ is $-\sin^2\theta$, so $G_z=-(a/S)\sin^2\theta$ and $(\mathbf m\times\mathbf G)_z=\gamma B_k\cos\theta\sin^2\theta$. With $\dot m_z=-\sin\theta\,\dot\theta$ and $\iota=I/I_c=a/(\alpha\gamma B_kS)$,
\begin{equation}
\dot\theta=\frac{\alpha\gamma B_k}{1+\alpha^2}\,\sin\theta\,(\iota-\cos\theta).
\label{theta}
\end{equation}
For $\iota>1$ the right side is positive at every angle between $0$ and $\pi$. Any initial tilt, such as a thermal one, therefore grows into full reversal. At exactly $\theta=0$ the torque vanishes, so this switching needs a tilt to start from.

\subsection*{3. The increase}

Let $I_{c1}$ and $E_{b1}=\mu_1B_1/2$ belong to layer 1 alone, and hold $\eta$ fixed. Equation (\ref{ic}) gives
\begin{equation}
\frac{I_c}{I_{c1}}=\frac{\alpha}{\alpha_1}\,\frac{E_b}{E_{b1}} .
\end{equation}

\emph{Equal barrier.} This holds if the second layer has no net anisotropy ($B_2=0$), or if the two fields are adjusted to keep $\mu_1B_1+\mu_2B_2$ at its old value. Then
\begin{equation}
\frac{I_c}{I_{c1}}=\frac{0.020/1.5}{0.005}=\frac83\simeq2.67 ,
\end{equation}
an increase of 167\%. This is the effect of damping alone, at an unchanged barrier for coherent rotation.

\emph{Equal anisotropy field.} If $B_2=B_1$, the barrier grows with the moment by a factor 1.5, and
\begin{equation}
\frac{I_c}{I_{c1}}=\frac83\times\frac32=4 ,
\end{equation}
an increase of 300\%. Part of this rise pays for a higher barrier.

For a general moment ratio $x=\mu_2/\mu_1$, the two factors are
\begin{equation}
\left.\frac{I_c}{I_{c1}}\right|_{E_b}=\frac{1+x\alpha_2/\alpha_1}{1+x},
\qquad
\left.\frac{I_c}{I_{c1}}\right|_{B_k}=1+x\frac{\alpha_2}{\alpha_1}.
\end{equation}
Both tend to 1 as $x\to0$. For large $x$ the first saturates at $\alpha_2/\alpha_1=6$, while the second keeps growing. If $\alpha_2=\alpha_1$, the first equals 1: in this model, added moment of equal damping does not change the threshold at fixed barrier.

\subsection*{4. How rigid is rigid?}

For finite $J$, let $u_1$ and $u_2$ be the transverse parts of the two layers. The torque $-J\mathbf m_1\times\mathbf m_2$ linearizes to $iJ(u_1-u_2)$, so
\begin{align}
S_1(1-i\alpha_1)\dot u_1&=i[\mu_1B_1u_1+J(u_1-u_2)]+au_1,\label{u1}\\
S_2(1-i\alpha_2)\dot u_2&=i[\mu_2B_2u_2+J(u_2-u_1)].\label{u2}
\end{align}
At threshold the motion neither grows nor decays, so $\dot u_i=i\omega u_i$ with real $\omega$. Multiply the equations by $u_1^*$ and $u_2^*$, add them, and take real parts. The exchange terms combine to $iJ|u_1-u_2|^2$, which is imaginary, as are the anisotropy terms. What remains is
\begin{equation}
a_c=\omega\left(\alpha_1S_1+\alpha_2S_2\left|\frac{u_2}{u_1}\right|^2\right).
\label{balance}
\end{equation}
The torque on layer 1 must pay for the damping of both layers, and layer 2 costs more if it swings wider.

Take $B_2=0$ and work to lowest order in damping. With $b=\omega/\gamma$, equation (\ref{u2}) becomes $\mu_2bu_2=J(u_2-u_1)$, so
\begin{equation}
\frac{u_2}{u_1}=\frac1{1-\mu_2b/J}\simeq1+\varepsilon,\qquad
\varepsilon=\frac{\mu_2B_k}{J}.
\end{equation}
Layer 2 has no restoring field of its own and is dragged along at a wider angle. The sum of the two equations without damping and torque is $b(\mu_1u_1+\mu_2u_2)=\mu_1B_1u_1$. Hence
\begin{equation}
b=\frac{\mu_1B_1}{\mu+\mu_2\varepsilon}\simeq B_k(1-f\varepsilon),\qquad f=\frac{\mu_2}{\mu}.
\end{equation}
Insert both results in (\ref{balance}), with $w=\alpha_2\mu_2/(\alpha_1\mu_1+\alpha_2\mu_2)$ for the share of damping due to layer 2. To first order in $\varepsilon$,
\begin{equation}
\frac{I_c(J)}{I_c(\infty)}\simeq1+(2w-f)\,\varepsilon .
\label{finite}
\end{equation}
Here $w=3/4$ and $f=1/3$, so the coefficient is $7/6$. The rigid result requires $J\gg\mu_2B_k$. If instead $B_2=B_1$, the undamped equations are solved by $u_1=u_2$ for any $J$, and this first-order shift is absent.

\subsection*{5. A junction of 30 nm diameter}

The parameters are rough typical values for a CoFeB/MgO free layer joined to a Co/Pt-type multilayer. Both layers are 1.5 nm thick, with magnetizations 1.2 and 0.6 MA/m, so $\mu_1=1.272\times10^{-18}$ and $\mu_2=0.636\times10^{-18}$ A\,m$^2$. Further, $B_1=0.4$ T, $\eta=0.6$, and the exchange is 10 mJ/m$^2$. The barrier of layer 1 is
\begin{equation}
E_{b1}=\tfrac12(1.272\times10^{-18})(0.4)\ {\rm J}=1.59\ {\rm eV},
\end{equation}
or $61\,k_BT$ at 300 K. The thresholds in the rigid limit are
\begin{align}
I_{c1}&=\frac{4e}{0.6\,\hbar}(0.005)(1.59\ {\rm eV})=12.9\ \mu{\rm A},\\
I_c&=\tfrac83\,I_{c1}=34.4\ \mu{\rm A}\quad\text{(equal barrier)},\\
I_c&=4\,I_{c1}=51.6\ \mu{\rm A}\quad\text{(equal field)}.
\end{align}
At equal barrier the current density rises from 1.8 to 4.9 MA/cm$^2$. For a resistance--area product of 5 $\Omega\,\mu$m$^2$, the junction voltage rises from 0.09 to 0.24 V. Breakdown of thin MgO barriers lies roughly near 1 V, so the threshold itself is safe, but the room for overdrive shrinks.

The factors were tested on equations (\ref{layer}) for two separate layers, linearized numerically. At an exchange of 200 mJ/m$^2$, chosen to approach the rigid limit, the threshold ratios are 2.670 and 4.000. The small excess of the first over $8/3$ is the shift (\ref{finite}).

The full nonlinear equations were also integrated for 15 ns from a tilt of 0.1 rad, at 10 mJ/m$^2$ and $B_2=0$. A current of 25.8 $\mu$A, twice $I_{c1}$, reverses layer 1 alone. The same current leaves the joined layers at $m_z=0.99997$, because it is only three quarters of their threshold. Twice their own rigid threshold reverses them. The numerical output follows the text.

\emph{Finite exchange.} With $B_2=0$ and 10 mJ/m$^2$, equation (\ref{finite}) predicts a threshold 2.8\% above the rigid value, and the two-layer equations give 2.9\%. For a weak spacer with 1 mJ/m$^2$ the shift is 35\%, and layer 2 swings 1.28 times as wide as layer 1. The factor $8/3$ then becomes about 3.6. These figures treat each layer as rigid through its thickness $t$. For an exchange stiffness $A=10$ pJ/m, the layer's own stiffness against twist, $2A/t\simeq13$ mJ/m$^2$, is comparable with the stronger interface exchange, so twist within the layers matters. If the anisotropy is spread evenly through layer 1, twist raises the shift from 2.9\% to between 4 and 5\%. In CoFeB/MgO the anisotropy sits at the MgO interface and works against the demagnetization of the bulk. Twist then also lowers the effective anisotropy, so $B_1$ must be read as the net field of the finished layer. The ratio of the two thresholds remains near 2.8.

\emph{Dipolar coupling.} Each layer also feels the stray field of the other. Let $N(t)$ be the axial demagnetizing factor of a disk of thickness $t$. A uniform disk of thickness $2t$ can be viewed as two touching disks, so its energy is their two self-energies plus their mutual energy. The mean axial field of layer 2 on layer 1 is therefore $b_d=\mu_0M_2[N(t)-N(2t)]$, where $M_2$ is the magnetization of layer 2. Here $N(t)=0.876$ and $N(2t)=0.797$, which gives $b_d=0.060$ T. When both moments lie in the plane, the mean field is half as large and opposes them. The coupling thus adds $\tfrac32\mu_1b_d\simeq0.45\,E_{b1}$ to the barrier. If $B_1$ is unchanged and $B_2=0$, the threshold ratio in the rigid limit becomes about 3.9 instead of $8/3$. For $B_2=B_1$ it becomes about 5.2 instead of 4. To compare at equal barrier, the layer fields must be lowered to offset this term, and the ratio in the rigid limit is then again $8/3$.

\emph{Unequal $g$ factors.} For $g_1=2.1$ and $g_2=2.2$ the joined damping is 0.0131 instead of 0.0133, a change of 2\%.

\emph{Temperature.} Equation (\ref{theta}) describes sliding down the effective potential
\begin{equation}
V(\theta)=E_b\left[\sin^2\theta-2\iota(1-\cos\theta)\right],
\end{equation}
since $V'=2E_b\sin\theta(\cos\theta-\iota)$. For $0\le\iota<1$ its maximum lies at $\cos\theta=\iota$, where $V=E_b(1-\iota)^2$. If a pulse of length $t_p$ is to allow about one thermal escape with attempt time $\tau_0$, then $t_p=\tau_0\exp[E_b(1-\iota)^2/k_BT]$, or
\begin{equation}
\iota=1-\sqrt{\frac{k_BT}{E_b}\ln\frac{t_p}{\tau_0}} .
\end{equation}
For $t_p=1$ ms and an assumed $\tau_0=1$ ns, $\iota=0.53$. At equal barrier and equal $\tau_0$ this reduction is common to both devices, so their current ratio is unchanged. The attempt times are not in fact equal, because the rate $\alpha\gamma B_k$ in equation (\ref{theta}) is 1.8 times larger for the joined layers. This enters only through the logarithm. The mean escape time of the macrospin gives $\tau_0\simeq2.1$ and $1.1$ ns, $\iota\simeq0.54$ and $0.53$, and a current ratio of about 2.61 instead of 2.67.

\emph{Domain walls.} Reversal could also proceed by a wall crossing the disk. With exchange stiffness $A$ and anisotropy density $K$, a complete wall in a wide film has the energy per area
\begin{equation}
\int(A\theta'^2+K\sin^2\theta)\,dx\ \ge\ 2\sqrt{AK}\int_0^\pi\sin\theta\,d\theta=4\sqrt{AK},
\end{equation}
with equality for the profile $\theta'=\sqrt{K/A}\,\sin\theta$. Take $A=10$ pJ/m in both layers, and let $K$ be the barrier divided by the volume. A straight wall across the full diameter is then estimated to cost about 1.7 eV in layer 1 alone. The wall width, about $\pi\sqrt{A/K}\simeq20$ nm, is not small against the diameter, so this is only a rough figure. In the joined layers at equal barrier, the stiffness summed over the thickness doubles while the summed anisotropy stays the same, so the estimate rises by $\sqrt2$ to about 2.5 eV.

A sharper test asks whether the uniform in-plane state, the top of the coherent barrier, is stable against a non-uniform tilt $\varphi$ out of the plane. If the dipolar energy is treated as part of a local anisotropy, such a tilt changes the energy density by $A|\nabla\varphi|^2-K\varphi^2$. In a disk of radius $R$ with free edges, the non-uniform mode of longest wavelength has wavenumber $k=1.84/R$. Coherent rotation can be the easiest path only if $Ak^2>K$. Here $Ak^2=0.15$ MJ/m$^3$. Layer 1 alone has $K=0.24$ MJ/m$^3$ and fails the condition, so its true barrier lies below the coherent value. The joined layers at equal barrier have a mean $K$ of 0.12 MJ/m$^3$, which is below 0.15 MJ/m$^3$ by only a small margin. A non-uniform tilt also costs less demagnetizing energy than a uniform one, and this is enough to remove the margin. At this diameter the coherent barriers are therefore only upper bounds, and equal coherent barriers do not guarantee equal thermal stability.

\emph{Comparison with real stacks.} The most fragile assumption is that $\alpha_1$ and $\alpha_2$ describe the layers as they sit in the finished device. A heavy-metal cap absorbs spin from the precessing layer beneath it. For a perfectly absorbing cap of area $\mathcal A$ and mixing conductance $g_r$ per area, this spin pumping adds a torque $(\hbar g_r\mathcal A/4\pi)\,\mathbf m\times\dot{\mathbf m}$. Divided by $S=\mu/\gamma$, it raises the damping by $\hbar\gamma g_r\mathcal A/(4\pi\mu)$. With the rough value $g_r=10$ nm$^{-2}$ it adds 0.0082 to the damping of layer 1 alone, but 0.0055 to that of the joined layers, whose total moment is larger. If the quoted dampings exclude this loss, the equal-barrier factor in the rigid limit falls to
\begin{equation}
\frac{0.0133+0.0055}{0.005+0.0082}\simeq1.4 .
\end{equation}
A Co/Pt-type multilayer also normally brings perpendicular anisotropy of its own, so simply adding one raises the barrier as well. Within the macrospin model, the factor $8/3$ thus applies to stacks designed for the same total barrier, dipolar part included, with equal torque efficiency, strong exchange, no net stray field from the reference layer, and layer dampings that already include the losses to their surroundings.

\section*{Values computed for the example and the checks}
\begin{verbatim}
diameter: 30 nm
thickness of each layer: 1.5 nm
magnetization, layer 1: 1.2 MA/m
magnetization, layer 2: 0.6 MA/m
moment, layer 1: 1.272 1e-18 A m2
moment, layer 2: 0.6362 1e-18 A m2
damping, layer 1: 0.005
damping, layer 2: 0.03
anisotropy field, layer 1: 0.4 T
torque efficiency: 0.6
joined damping, formula: 0.01333
joined damping, two-layer modes: 0.01335
coupling used for rigid-limit tests: 200 mJ/m2
barrier, layer 1 alone: 1.588 eV
barrier over kT at 300 K: 61.4
joined anisotropy field, equal barrier: 0.2667 T
threshold, layer 1 alone: 12.89 uA
threshold, joined, equal barrier: 34.37 uA
threshold, joined, equal field: 51.55 uA
ratio, equal barrier, formula: 2.6667
ratio, equal barrier, two-layer modes: 2.6704
increase, equal barrier: 166.7 %
ratio, equal field, formula: 4.0000
ratio, equal field, two-layer modes: 4.0000
increase, equal field: 300.0 %
current density, alone: 1.82 MA/cm2
current density, equal barrier: 4.86 MA/cm2
resistance-area product: 5 ohm um2
junction voltage, alone: 0.091 V
junction voltage, equal barrier: 0.243 V
test pulse current, 15 ns: 25.77 uA
final m_z, layer 1 alone: -1.0000
final m_z, joined, same current: 0.99997
final m_z, joined, twice its threshold: -1.0000
working coupling: 10 mJ/m2
threshold shift at working coupling: 2.87 %
first-order estimate of that shift: 2.80 %
weak coupling: 1 mJ/m2
threshold shift at weak coupling: 35.4 %
tilt of layer 2 over layer 1, weak coupling: 1.281
joined damping for g = 2.1 and 2.2: 0.01308
cap mixing conductance: 10 1/nm2
cap damping added, layer 1 alone: 0.0082
cap damping added, joined stack: 0.0055
equal-barrier ratio with cap: 1.424
barrier fraction left at 0.4 of threshold: 0.3600
assumed attempt time: 1 ns
1 ms switching current over threshold: 0.526
exchange stiffness, each layer: 10 pJ/m
domain-wall barrier, layer 1 alone: 1.740 eV
domain-wall barrier, joined: 2.461 eV
\end{verbatim}
